**Diagrammatic Monte Carlo for the Fröhlich polaron Green function at zero momentum**

In units ħ = m = ω0 = 1 the program samples e^{μτ}G(τ) as a sum over sets of n phonon arcs (t1, t2, q), with R_add = ατ e^{q·P}/(n+1), R_remove = 1/R_add and R_scale = (τ′/τ)^{3n/2} e^{−(σ−μ)(τ′−τ)}, where α is the coupling, P the time integral of the electron momentum under the arc and σ the summed arc length divided by τ. The energy E and weight Z follow from G → Z e^{−Eτ} by a maximum-likelihood fit on the window [4, 10], normalised by the order-0 sector, with jackknife errors over groups of walkers. It asserts that the coded ratios match vertex-by-vertex weights, library proposal densities and a finite-difference Jacobian, and that the first cumulant C1, its continuum remainder and the two-arc arcsine formula match quadrature, with the coefficient E2 compared to a closed form. It also asserts that a run without e^{q·P} reproduces exp(αC1) within 4σ, that the full run matches the exact first and second orders within 4σ and the second-order reference within 4σ plus an assumed third-order allowance of α/4 times the second-order term, that E lies more than 3σ below −α, and that omitting 1/(n+1) doubles the second order. For α = 1 the output gives E = −1.0156 ± 0.0009 and Z = 0.5962 ± 0.0036 after removal of the window bias, against the second-order values −1.01592 and 0.59277. The α² term of the energy is resolved and the α³ term is not.

## Numerical verification

```python
# Diagrammatic Monte Carlo for the Froehlich polaron Green function at k = 0, T = 0.
# Units hbar = m = omega0 = 1; |V_q|^2 = 2 sqrt(2) pi alpha / (Volume q^2).
# A diagram is an unordered set of n phonon arcs (t1, t2, q), Delta = t2 - t1, inside (0, tau).
# Results under test (add and remove attempted with equal probability):
#   R_add(n -> n+1) = alpha tau exp(q.P)/(n+1), P = integral of electron momentum under the arc
#   R_remove = 1/R_add,  R_scale = (tau'/tau)^(3n/2) exp(-(sigma-mu)(tau'-tau)), sigma = sum Delta/tau
#   G(tau) -> Z exp(-E tau);  -dlnG/dtau = <sigma - 3n/(2 tau)>
# Reference: ln G = alpha C1(tau) + alpha^2 C2(tau) + O(alpha^3), by closed form and quadrature.
# The sampler stores scaled times t/tau and scaled momenta q sqrt(tau).
import numpy as np
from scipy.special import erf, gammainc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import stats

alpha, mu, tmax, twin, width = 1.0, -1.0, 10.0, 4.0, 3.0
hw_meV, groups = 40.0, 40
I0 = (1 - np.exp(mu * tmax)) / (-mu)

def gl(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w

def integ(f, lo, hi):
    s, w = gl(64, np.sqrt(lo), np.sqrt(hi))
    return float(np.sum(2 * s * w * f(s * s)))

# ---------- perturbative reference ----------
def C1(t):
    return (t - 0.5) * erf(np.sqrt(t)) + np.sqrt(t / np.pi) * np.exp(-t)

for t in (0.3, 2.0, 7.0):
    f = lambda q: np.sqrt(2) / np.pi * (t / (1 + q * q / 2) - (1 - np.exp(-(1 + q * q / 2) * t)) / (1 + q * q / 2) ** 2)
    assert abs(quad(f, 0, np.inf, epsabs=1e-11)[0] - C1(t)) < 1e-7
tail = lambda t: quad(lambda s: s * np.exp(-s) / np.sqrt(np.pi * (t + s)), 0, np.inf)[0]
rem_win = C1(twin) - (twin - 0.5)
assert abs(rem_win - np.exp(-twin) * tail(twin)) < 1e-8
assert abs(tail(50.0) * np.sqrt(np.pi * 50.0) - 1) < 0.03

la, lb, lc = 1.3, 0.9, 0.7
qn, qw = gl(240, 0, 16)
X = lc * np.outer(qn, qn)
pair_num = 2 / np.pi ** 2 * qw @ (np.exp(-0.5 * (la * qn[:, None] ** 2 + lb * qn[None, :] ** 2)) * np.sinh(X) / X) @ qw
rho = lc / np.sqrt(la * lb)
pair_formula = np.arcsin(rho) / (np.pi * rho * np.sqrt(la * lb))
assert abs(pair_num - pair_formula) < 1e-8

th, wth = gl(80, 0, np.pi / 2)
eta, weta = np.sin(th) ** 2, wth * np.sin(2 * th)
h_nest = (1 - eta) / (np.pi * np.sin(th)) * (th / np.sin(th) - 1)
h_cross = np.empty_like(eta)
for i, e in enumerate(eta):
    v, wv = gl(60, np.log(e), np.log(0.5 * (1 + e)))
    Aa = np.exp(v)
    root = np.sqrt(Aa * (1 + e - Aa))
    h_cross[i] = 2 * np.sum(wv * Aa * (np.arcsin(e / root) * root / e - 1) / (np.pi * root))
hh, ss = weta * (h_nest + h_cross), 1 + eta
E2, lnZ2 = -np.sum(hh / ss ** 2), -np.sum(2 * hh / ss ** 3)
assert abs(E2 + 2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2) - 1 / np.sqrt(2)) < 1e-6

def C2(t):
    t = np.atleast_1d(t)[:, None]
    return (t * gammainc(2, ss * t) / ss ** 2 - 2 * gammainc(3, ss * t) / ss ** 3) @ hh

# ---------- acceptance ratios used by the sampler ----------
def q_dot_P(a, b, k, A, B, K, skip=None):
    O = np.minimum(B, b) - np.maximum(A, a)
    np.maximum(O, 0, out=O)
    if skip is not None:
        O[skip] = 0
    return -(np.einsum('cnw,nw->cw', K, O) * k).sum(0)

def log_R_add(tau, n, qP, count=True):
    return np.log(alpha * tau / ((n + 1) if count else 1)) + qP

def log_R_scale(tau, tnew, n, sig):
    return 1.5 * n * np.log(tnew / tau) - (sig - mu) * (tnew - tau)

def log_weight(tau, t1, t2, q):
    # product of propagators, vertex by vertex, with momentum conservation
    ev = sorted([(t, -1, j) for j, t in enumerate(t1)] + [(t, 1, j) for j, t in enumerate(t2)])
    p, last, out = np.zeros(3), 0.0, mu * tau
    for t, sgn, j in ev:
        out -= 0.5 * p @ p * (t - last)
        p, last = p + sgn * q[j], t
    return out + np.sum(np.log(2 * np.sqrt(2) * np.pi * alpha / (2 * np.pi) ** 3 / (q ** 2).sum(1)) - (t2 - t1))

rg = np.random.default_rng(1)
dev_add = dev_scale = 0.0
for trial in range(20):
    n, tau = 1 + trial % 5, 2 + 5 * rg.random()
    T = np.sort(rg.random((n + 1, 2)) * tau, axis=1)
    q = rg.standard_normal((n + 1, 3))
    D, qa = T[n, 1] - T[n, 0], np.linalg.norm(q[n])
    prop = stats.gamma.pdf(D, 0.5) / tau * stats.halfnorm.pdf(qa, scale=D ** -0.5) / (4 * np.pi * qa ** 2)
    ref = log_weight(tau, T[:, 0], T[:, 1], q) - log_weight(tau, T[:n, 0], T[:n, 1], q[:n]) - np.log((n + 1) * prop)
    U, Ks = T / tau, (q * np.sqrt(tau)).T[:, :, None]
    qP = q_dot_P(U[n, :1], U[n, 1:], Ks[:, n], U[:n, :1], U[:n, 1:], Ks[:, :n])[0]
    dev_add = max(dev_add, abs(ref - log_R_add(tau, n, qP)))
    delta, m = rg.uniform(-1.5, 3), n + 1
    def move(x):
        lam = (x[0] + delta) / x[0]
        return np.concatenate([[x[0] + delta], x[1:1 + 2 * m] * lam, x[1 + 2 * m:] / np.sqrt(lam)])
    x0 = np.concatenate([[tau], T[:, 0], T[:, 1], q.ravel()])
    J = np.array([(move(x0 + 1e-6 * e) - move(x0 - 1e-6 * e)) / 2e-6 for e in np.eye(x0.size)])
    x1 = move(x0)
    ref = (log_weight(x1[0], x1[1:1 + m], x1[1 + m:1 + 2 * m], x1[1 + 2 * m:].reshape(m, 3))
           - log_weight(tau, T[:, 0], T[:, 1], q) + np.linalg.slogdet(J)[1])
    dev_scale = max(dev_scale, abs(ref - log_R_scale(tau, x1[0], m, (U[:, 1] - U[:, 0]).sum())))
assert dev_add < 1e-9 and dev_scale < 1e-6

# ---------- sampler: W independent walkers ----------
def run(W, steps, burn, cap, seed, coupled=True, count=True):
    rng = np.random.default_rng(seed)
    A, B, K = np.zeros((cap, W)), np.zeros((cap, W)), np.zeros((3, cap, W))
    n, sig, idx = np.zeros(W, int), np.zeros(W), np.arange(W)
    tau = tmax * (0.01 + 0.98 * rng.random(W))
    Ht, Hn, Hs, acc_n, nmax = [], [], [], np.zeros(3), 0
    for step in range(steps):
        r, g = rng.random((9, W)), rng.standard_normal((2, W))
        add = r[0] < 0.5
        d = np.maximum(0.5 * g[0] ** 2 / tau, 1e-14)
        cz, ph, kap = 2 * r[2] - 1, 2 * np.pi * r[3], g[1] / np.sqrt(d)
        sz = kap * np.sqrt(1 - cz * cz)
        j = (r[1] * n).astype(int)
        a = np.where(add, r[1], A[j, idx])
        b = np.where(add, r[1] + d, B[j, idx])
        k = np.where(add, np.array([sz * np.cos(ph), sz * np.sin(ph), kap * cz]), K[:, j, idx])
        m = max(int(n.max()), 1)
        nmax = max(nmax, m)
        qP = 0.0
        if coupled:
            rem = np.nonzero(~add)[0]
            qP = q_dot_P(a, b, k, A[:m], B[:m], K[:, :m], (j[rem], rem))
        lr = log_R_add(tau, np.where(add, n, np.maximum(n - 1, 0)), qP, count)
        lr = np.where(add, lr, -lr)
        ok = np.where(add, (b < 1) & (n < cap), n > 0) & (r[4] < np.exp(np.minimum(lr, 0)))
        ia, ir = np.nonzero(ok & add)[0], np.nonzero(ok & ~add)[0]
        pos = n[ia]
        A[pos, ia], B[pos, ia], K[:, pos, ia] = a[ia], b[ia], k[:, ia]
        sig[ia] += b[ia] - a[ia]
        n[ia] += 1
        jj, last = j[ir], n[ir] - 1
        sig[ir] -= b[ir] - a[ir]
        A[jj, ir], B[jj, ir], K[:, jj, ir] = A[last, ir], B[last, ir], K[:, last, ir]
        K[:, last, ir] = 0
        n[ir] -= 1
        for c in (5, 7):
            tn = tau + width * (2 * r[c] - 1)
            ls = log_R_scale(tau, np.maximum(tn, 1e-12), n, sig)
            oks = (tn > 0) & (tn < tmax) & (r[c + 1] < np.exp(np.minimum(ls, 0)))
            tau = np.where(oks, tn, tau)
        if step >= burn:
            acc_n += (2 * ia.size, 2 * ir.size, oks.sum())
            if step % 4 == 0:
                Ht.append(tau.copy()); Hn.append(n.copy()); Hs.append(sig.copy())
    t, nn, s = np.array(Ht), np.array(Hn), np.array(Hs)
    win, tb = t > twin, np.minimum(t.astype(int), 9)
    gs = lambda x: x.reshape(x.shape[0], groups, -1).sum(axis=(0, 2)).astype(float)
    feats = [gs(nn == 0), gs(nn == 1), gs(nn == 2), gs(win), gs(win * t), gs(win * (s - 1.5 * nn / t)), gs(win * nn)]
    feats += [gs(tb == i) for i in range(10)]
    return np.array(feats).T, acc_n / (W * (steps - burn)), nmax

tw, ww = gl(40, twin, tmax)
def fit(N0, Nwin, mean_t):
    gam = brentq(lambda y: np.sum(ww * (tw - mean_t) * np.exp(-y * tw)), -1, 1, xtol=1e-13)
    return mu + gam, np.log(Nwin / N0 * I0 / np.sum(ww * np.exp(-gam * tw)))

def observables(S):
    # N1/N0, N2/N0, E fit, ln Z fit, scaling estimator, mean order, ten bins of exp(mu tau) G
    return np.array([S[1] / S[0], S[2] / S[0], *fit(S[0], S[3], S[4] / S[3]), S[5] / S[3], S[6] / S[3], *(S[7:] / S[0] * I0)])

def jack(S, f):
    tot = S.sum(0)
    loo = np.array([f(tot - s) for s in S])
    return f(tot), np.sqrt((len(S) - 1) * loo.var(0))

def reference(c2):
    lnG = lambda t: alpha * C1(t) + alpha ** 2 * c2(t)
    w = lambda t: np.exp(lnG(t) + mu * t)
    Nw = integ(w, twin, tmax)
    E, lz = fit(I0, Nw, integ(lambda t: t * w(t), twin, tmax) / Nw)
    der = integ(lambda t: -(lnG(t + 1e-4) - lnG(t - 1e-4)) / 2e-4 * w(t), twin, tmax) / Nw
    r1 = integ(lambda t: alpha * C1(t) * np.exp(mu * t), 0, tmax) / I0
    r2 = integ(lambda t: alpha ** 2 * (0.5 * C1(t) ** 2 + c2(t)) * np.exp(mu * t), 0, tmax) / I0
    return r1, r2, E, lz, der, np.array([integ(w, i, i + 1) for i in range(10)])

W, steps, burn, cap = 2000, 6000, 500, 48
# exactly solvable run: overlap factor removed, G = exp(alpha C1)
So, _, nmax_o = run(W, 2000, 400, cap, 11, coupled=False)
vo, eo = jack(So, observables)
ro = reference(lambda t: 0 * t)
assert nmax_o < cap
assert np.all(np.abs(vo[:5] - np.array(ro[:5])) < 4 * eo[:5]) and np.all(np.abs(vo[6:] - ro[5]) < 4 * eo[6:])
# full run; third order is not computed and is allowed alpha/4 of the second-order term
S, acc, nmax = run(W, steps, burn, cap, 12)
v, e = jack(S, observables)
rf = reference(C2)
E_ref, lnZ_ref = -alpha + alpha ** 2 * E2, -alpha / 2 + alpha ** 2 * lnZ2
bias_E, bias_Z = rf[2] - E_ref, rf[3] - lnZ_ref
allow_E, allow_Z = 0.25 * alpha ** 3 * abs(E2), 0.25 * alpha ** 3 * abs(lnZ2)
assert nmax < cap
assert abs(v[0] - rf[0]) < 4 * e[0] and abs(v[1] - rf[1]) < 4 * e[1]
assert abs(v[2] - bias_E - E_ref) < 4 * e[2] + allow_E
assert abs(v[3] - bias_Z - lnZ_ref) < 4 * e[3] + allow_Z
assert abs(v[4] - rf[4]) < 4 * e[4] + allow_E
assert np.all(np.abs(v[6:] - rf[5]) < 4 * e[6:] + 0.25 * alpha ** 3 * C2(np.arange(1.0, 11.0)) * rf[5])
assert v[2] + 3 * e[2] < -alpha
# faulty ratio without 1/(n+1), orders capped at 2: second order is overcounted by 2!
Sw, _, _ = run(W, 800, 300, 2, 13, count=False)
vw, ew = jack(Sw, lambda s: np.array([s[1] / s[0], s[2] / s[0]]))
assert abs(vw[0] - rf[0]) < 4 * ew[0] and abs(vw[1] - 2 * rf[1]) < 4 * ew[1] and vw[1] - rf[1] > 10 * ew[1]

print("units: energy hbar*omega0, time 1/omega0, other numbers dimensionless")
print(f"alpha = {alpha}, mu = {mu}, tau_max = {tmax}, window = [{twin}, {tmax}], tau step half-width = {width}")
print(f"walkers = {W}, steps = {steps}, burn-in = {burn}, measured every 4 steps, jackknife groups = {groups}")
print(f"I0 = {I0:.6f}")
print(f"max |log R_add - definition| = {dev_add:.1e}, max |log R_scale - definition| = {dev_scale:.1e}")
print(f"pair integral a={la} b={lb} c={lc}: rho = {rho:.6f}, quadrature {pair_num:.8f}, formula {pair_formula:.8f}")
print(f"E2 nested = {-np.sum(weta * h_nest / ss ** 2):.7f}, crossing = {-np.sum(weta * h_cross / ss ** 2):.7f}, total = {E2:.7f}")
print(f"lnZ2 = {lnZ2:.7f}")
for t in (twin, tmax):
    print(f"C1({t}) = {C1(t):.6f}, C2({t}) = {C2(t)[0]:.6f}")
print(f"continuum remainder of C1 at tau={twin}: {rem_win:.6f}, asymptote {np.exp(-twin) / np.sqrt(np.pi * twin):.6f}")
print(f"second-order reference: E = {E_ref:.5f}, lnZ = {lnZ_ref:.5f}, Z = {np.exp(lnZ_ref):.5f}")
print(f"window bias: E {bias_E:+.5f}, lnZ {bias_Z:+.5f}; third-order allowance: E {allow_E:.4f}, lnZ {allow_Z:.4f}")
print(f"Poisson run E fit = {vo[2]:.4f} +- {eo[2]:.4f}, exact G same fit {ro[2]:.4f}")
print(f"Poisson run lnZ fit = {vo[3]:.4f} +- {eo[3]:.4f}, exact G same fit {ro[3]:.4f}")
print(f"Poisson run scaling estimator = {vo[4]:.4f} +- {eo[4]:.4f}, exact {ro[4]:.4f}")
print(f"acceptance add {acc[0]:.3f}, remove {acc[1]:.3f}, scale {acc[2]:.3f}; highest order {nmax}")
print(f"N1/N0 = {v[0]:.4f} +- {e[0]:.4f}, exact {rf[0]:.4f}")
print(f"N2/N0 = {v[1]:.4f} +- {e[1]:.4f}, exact {rf[1]:.4f}")
print(f"without 1/(n+1): N1/N0 = {vw[0]:.4f} +- {ew[0]:.4f}, N2/N0 = {vw[1]:.4f} +- {ew[1]:.4f}")
for i in range(10):
    print(f"mean exp(mu tau) G on [{i},{i + 1}] = {v[6 + i]:.4f} +- {e[6 + i]:.4f}, reference {rf[5][i]:.4f}")
tot = S.sum(0)
print(f"N_win/N0 = {tot[3] / tot[0]:.4f}, mean tau in window = {tot[4] / tot[3]:.4f}, mean order in window = {v[5]:.3f}")
print(f"gamma = E - mu = {v[2] - mu:.4f}")
print(f"scaling estimator of E = {v[4]:.4f} +- {e[4]:.4f}, reference {rf[4]:.4f}")
print(f"fit: E = {v[2]:.4f} +- {e[2]:.4f}, lnZ = {v[3]:.4f} +- {e[3]:.4f}")
Zc = np.exp(v[3] - bias_Z)
print(f"bias removed: E = {v[2] - bias_E:.4f} +- {e[2]:.4f}, Z = {Zc:.4f} +- {Zc * e[3]:.4f}")
print(f"E for hbar*omega0 = {hw_meV} meV: {(v[2] - bias_E) * hw_meV:.2f} +- {e[2] * hw_meV:.2f} meV")
print("PASS")
```

Output:

```
units: energy hbar*omega0, time 1/omega0, other numbers dimensionless
alpha = 1.0, mu = -1.0, tau_max = 10.0, window = [4.0, 10.0], tau step half-width = 3.0
walkers = 2000, steps = 6000, burn-in = 500, measured every 4 steps, jackknife groups = 40
I0 = 0.999955
max |log R_add - definition| = 5.8e-15, max |log R_scale - definition| = 2.0e-09
pair integral a=1.3 b=0.9 c=0.7: rho = 0.647150, quadrature 0.32005622, formula 0.32005622
E2 nested = -0.0093833, crossing = -0.0065363, total = -0.0159196
lnZ2 = -0.0229558
C1(4.0) = 3.504295, C2(4.0) = 0.041162
C1(10.0) = 9.500007, C2(10.0) = 0.136241
continuum remainder of C1 at tau=4.0: 0.004295, asymptote 0.005167
second-order reference: E = -1.01592, lnZ = -0.52296, Z = 0.59277
window bias: E +0.00050, lnZ +0.00422; third-order allowance: E 0.0040, lnZ 0.0057
Poisson run E fit = -0.9994 +- 0.0020, exact G same fit -0.9995
Poisson run lnZ fit = -0.5044 +- 0.0087, exact G same fit -0.4961
Poisson run scaling estimator = -0.9994 +- 0.0018, exact -0.9993
acceptance add 0.677, remove 0.678, scale 0.576; highest order 26
N1/N0 = 0.7073 +- 0.0021, exact 0.7067
N2/N0 = 0.6492 +- 0.0025, exact 0.6470
without 1/(n+1): N1/N0 = 0.7041 +- 0.0044, N2/N0 = 1.2842 +- 0.0113
mean exp(mu tau) G on [0,1] = 0.7946 +- 0.0010, reference 0.7947
mean exp(mu tau) G on [1,2] = 0.6606 +- 0.0018, reference 0.6588
mean exp(mu tau) G on [2,3] = 0.6346 +- 0.0022, reference 0.6331
mean exp(mu tau) G on [3,4] = 0.6378 +- 0.0025, reference 0.6321
mean exp(mu tau) G on [4,5] = 0.6412 +- 0.0030, reference 0.6386
mean exp(mu tau) G on [5,6] = 0.6510 +- 0.0033, reference 0.6477
mean exp(mu tau) G on [6,7] = 0.6602 +- 0.0039, reference 0.6576
mean exp(mu tau) G on [7,8] = 0.6682 +- 0.0040, reference 0.6680
mean exp(mu tau) G on [8,9] = 0.6813 +- 0.0050, reference 0.6787
mean exp(mu tau) G on [9,10] = 0.6913 +- 0.0044, reference 0.6896
N_win/N0 = 3.9934, mean tau in window = 7.0452, mean order in window = 6.722
gamma = E - mu = -0.0151
scaling estimator of E = -1.0144 +- 0.0008, reference -1.0152
fit: E = -1.0151 +- 0.0009, lnZ = -0.5130 +- 0.0060
bias removed: E = -1.0156 +- 0.0009, Z = 0.5962 +- 0.0036
E for hbar*omega0 = 40.0 meV: -40.62 +- 0.04 meV
PASS
```
